# Linear Cahn-Hilliard growth of vacancy-rich regions and the √2 wavelength ratio: a numerical check

```python
# Result under test: for Cahn-Hilliard dynamics of a vacancy site fraction c,
#   dc/dt = div( M(c) grad mu ),  mu = f'(c) - K lap(c),
# a uniform state c0 with f''(c0) = -A < 0 has growth rate M k^2 (A - K k^2),
# so the fastest-growing wavelength is sqrt(2) times the marginal wavelength.
# f: free energy per site (eV), K: gradient coefficient (eV nm^2),
# M: mobility (nm^2/(eV s)), k: wavenumber (1/nm), lengths in nm, times in s.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

KB = constants.k / constants.e          # eV/K
T = 600.0                               # K
OMEGA = 0.20                            # eV, regular-solution parameter
C0 = 0.20                               # mean vacancy site fraction
K = 0.05                                # eV nm^2
D = 1.0e4                               # nm^2/s, diffusivity in the mobility
H = 2.0                                 # nm, film thickness
CHARGE, EPS_R, SITES = 2.0, 25.0, 50.0  # vacancy charge, permittivity, 1/nm^3


def site_energy(c, temp=T):
    mixing = c * np.log(c) + (1 - c) * np.log(1 - c)
    return KB * temp * mixing + OMEGA * c * (1 - c)


def site_potential(c):
    return KB * T * np.log(c / (1 - c)) + OMEGA * (1 - 2 * c)


def mobility(c):
    return D * c * (1 - c) / (KB * T)


def wavenumbers(n, length):
    return 2 * np.pi * np.arange(n // 2 + 1) / length


def gradient(y, k):
    return np.fft.irfft(1j * k * np.fft.rfft(y), len(y))


def potential(c, k, s=0.0):
    # s (eV/nm^2) is the strength of an uncompensated Coulomb interaction
    kernel = K * k**2
    kernel[1:] += s / k[1:]**2
    return site_potential(c) + np.fft.irfft(kernel * np.fft.rfft(c), len(c))


def rate_of_change(c, k, s=0.0):
    return gradient(mobility(c) * gradient(potential(c, k, s), k), k)


def mean_energy(c, k):
    return np.mean(site_energy(c) + 0.5 * K * gradient(c, k)**2)


def measured_growth(wavelength, s=0.0):
    # response of the full nonlinear equation to one weak cosine
    n, eps = 32, 1e-4
    k = wavenumbers(n, wavelength)
    wave = np.cos(2 * np.pi * np.arange(n) / n)
    up = rate_of_change(C0 + eps * wave, k, s)
    down = rate_of_change(C0 - eps * wave, k, s)
    return 2 * np.mean(wave * (up - down)) / (2 * eps)


# Derived formulas
curvature = KB * T / (C0 * (1 - C0)) - 2 * OMEGA
A = -curvature
M0 = mobility(C0)
k_c = np.sqrt(A / K)
k_m = k_c / np.sqrt(2)
lam_c, lam_m = 2 * np.pi / k_c, 2 * np.pi / k_m
sigma_m = M0 * A**2 / (4 * K)
s_max = A**2 / (4 * K)


def formula_growth(k):
    return M0 * k**2 * (A - K * k**2)


# Curvature and spinodal limits against differences of the free energy
def difference_curvature(c, temp=T):
    d = 1e-3
    return (site_energy(c + d, temp) - 2 * site_energy(c, temp)
            + site_energy(c - d, temp)) / d**2


assert abs(difference_curvature(C0) / curvature - 1) < 1e-4
root = np.sqrt(1 - 2 * KB * T / OMEGA)
c_low, c_high = (1 - root) / 2, (1 + root) / 2
assert abs(brentq(difference_curvature, 0.05, 0.5) - c_low) < 1e-4
assert abs(brentq(difference_curvature, 0.5, 0.95) - c_high) < 1e-4
T_spin = 2 * OMEGA * C0 * (1 - C0) / KB
T_num = brentq(lambda t: difference_curvature(C0, t), 300, 1500)
assert abs(T_num / T_spin - 1) < 1e-4

# Chemical potential as the variational derivative of the energy
n = 64
k = wavenumbers(n, 10.0)
phase = 2 * np.pi * np.arange(n) / n
profile = 0.3 + 0.08 * np.cos(phase) + 0.04 * np.sin(2 * phase)
change = np.cos(phase + 0.4) + 0.5 * np.cos(2 * phase) + 0.3
d = 1e-4
slope = (mean_energy(profile + d * change, k)
         - mean_energy(profile - d * change, k)) / (2 * d)
assert abs(slope - np.mean(potential(profile, k) * change)) < 1e-7
# Energy falls along the motion of the nonlinear equation
motion = rate_of_change(profile, k)
loss = np.mean(potential(profile, k) * motion)
dissipation = np.mean(mobility(profile) * gradient(potential(profile, k), k)**2)
assert loss < 0 and abs(loss / dissipation + 1) < 1e-6

# Energy cost of a weak cosine on both sides of the marginal wavelength
for factor in (0.7, 1.5):
    kk = wavenumbers(n, factor * lam_c)
    eps = 1e-3
    cost = (mean_energy(C0 + eps * np.cos(phase), kk)
            - mean_energy(C0 + 0 * phase, kk))
    expected = eps**2 * (K * kk[1]**2 - A) / 4
    assert abs(cost / expected - 1) < 1e-3
    assert (cost > 0) == (factor < 1)

# Growth rates, zero and maximum measured from the nonlinear equation
for wavelength in (3.0, 6.0, 9.0, 20.0):
    exact = formula_growth(2 * np.pi / wavelength)
    assert abs(measured_growth(wavelength) - exact) < 1e-4 * abs(exact)
lam_c_num = brentq(measured_growth, 2.0, 15.0)
best = minimize_scalar(lambda w: -measured_growth(w), bounds=(2.0, 15.0),
                       method="bounded", options={"xatol": 1e-7})
lam_m_num = best.x
assert abs(lam_c_num / lam_c - 1) < 1e-5
assert abs(lam_m_num / lam_m - 1) < 1e-4
assert abs(-best.fun / sigma_m - 1) < 1e-5
assert abs(lam_m_num / lam_c_num - np.sqrt(2)) < 2e-4

# Many weak waves evolved together by the nonlinear equation (Runge-Kutta)
n, periods = 128, 16
k = wavenumbers(n, periods * lam_m)
x = np.arange(n) * periods * lam_m / n
rng = np.random.default_rng(3)
c = np.full(n, C0)
for j in range(1, 41):
    c += 1e-9 * np.cos(k[j] * x + rng.uniform(0, 2 * np.pi))
start = np.abs(np.fft.rfft(c - C0))
dt, steps = 0.005 / sigma_m, 1200
for _ in range(steps):
    r1 = rate_of_change(c, k)
    r2 = rate_of_change(c + dt * r1 / 2, k)
    r3 = rate_of_change(c + dt * r2 / 2, k)
    r4 = rate_of_change(c + dt * r3, k)
    c = c + dt * (r1 + 2 * r2 + 2 * r3 + r4) / 6
end = np.abs(np.fft.rfft(c - C0))
growing = np.arange(1, 23)
rates = np.log(end[growing] / start[growing]) / (dt * steps)
rate_error = np.max(np.abs(rates - formula_growth(k[growing]))) / sigma_m
assert rate_error < 2e-3
strongest = int(np.argmax(end[1:])) + 1
assert strongest == periods


# Film between blocking electrodes: count growing modes across the thickness
def film_rates(thickness, k_side):
    cells = 60
    second = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
              + np.diag(np.ones(cells - 1), -1))
    second[0, 0] = second[-1, -1] = -1
    lap = second * (cells / thickness)**2 - k_side**2 * np.eye(cells)
    operator = M0 * lap @ (curvature * np.eye(cells) - K * lap)
    return np.linalg.eigvalsh((operator + operator.T) / 2)


for fraction in (0.05, 0.3, 0.7, 0.95):
    assert np.sum(film_rates(H, fraction * k_c) > 0) == 1
thick = 1.3 * lam_c / 2
thin_count = int(np.sum(film_rates(H, 0.05 * k_c) > 0))
thick_count = int(np.sum(film_rates(thick, 0.05 * k_c) > 0))
assert thick_count == 2
assert abs(film_rates(H, k_m)[-1] / sigma_m - 1) < 1e-5

# Uncompensated charge in bulk (no electrodes): the sqrt(2) ratio is lost,
# then the instability
s_half = 0.5 * s_max
charged_best = minimize_scalar(lambda w: -measured_growth(w, s_half),
                               bounds=(2.0, 15.0), method="bounded",
                               options={"xatol": 1e-7})
charged_marginal = brentq(lambda w: measured_growth(w, s_half), 2.0, lam_m)
charged_ratio = charged_best.x / charged_marginal
assert abs(charged_best.x / lam_m - 1) < 1e-4
assert abs(charged_ratio - np.sqrt(1 + np.sqrt(0.5))) < 2e-4
s_full = (CHARGE**2 * SITES / EPS_R
          * constants.e / constants.epsilon_0 * 1e9)
assert all(measured_growth(w, s_full) < 0 for w in np.linspace(2, 40, 60))

print(f"temperature T = {T:.0f} K, thermal energy = {KB*T:.5f} eV")
print(f"interaction Omega = {OMEGA:.2f} eV, mean fraction c0 = {C0:.2f}")
print(f"gradient coefficient K = {K:.3f} eV nm^2")
print(f"diffusivity D = {D:.1e} nm^2/s")
print(f"mobility M(c0) = {M0:.4e} nm^2/(eV s)")
print(f"curvature f''(c0) = {curvature:.5f} eV")
print(f"M(c0) f''(c0) = {M0*curvature:.1f} nm^2/s")
print(f"spinodal fractions at T = {c_low:.4f} and {c_high:.4f}")
print(f"spinodal temperature at c0 = {T_spin:.1f} K")
print(f"marginal wavenumber k_c = {k_c:.4f} 1/nm")
print(f"fastest wavenumber k_m = {k_m:.4f} 1/nm")
print(f"marginal wavelength, formula = {lam_c:.4f} nm")
print(f"marginal wavelength, measured = {lam_c_num:.4f} nm")
print(f"fastest wavelength, formula = {lam_m:.4f} nm")
print(f"fastest wavelength, measured = {lam_m_num:.4f} nm")
print(f"measured wavelength ratio = {lam_m_num/lam_c_num:.5f}")
print(f"square root of 2 = {np.sqrt(2):.5f}")
print(f"maximum growth rate, formula = {sigma_m:.2f} 1/s")
print(f"maximum growth rate, measured = {-best.fun:.2f} 1/s")
print(f"growth time 1/sigma_m = {1e3/sigma_m:.4f} ms")
print(f"time for tenfold growth = {1e3*np.log(10)/sigma_m:.4f} ms")
for wavelength in (3.0, 6.0, 9.0, 20.0):
    print(f"measured growth rate at {wavelength:.0f} nm = "
          f"{measured_growth(wavelength):.2f} 1/s")
print(f"many-wave run: duration = {dt*steps*sigma_m:.1f} growth times")
print(f"many-wave run: box = {periods} fastest wavelengths")
print(f"many-wave run: strongest wave has {strongest} periods in box")
print(f"many-wave run: largest rate error / sigma_m = {rate_error:.1e}")
print(f"film thickness h = {H:.2f} nm, lam_c/2 = {lam_c/2:.4f} nm")
print(f"growing thickness modes at h, k = 0.05 k_c: {thin_count}")
print(f"growing thickness modes at {thick:.3f} nm, same k: {thick_count}")
print(f"bulk Coulomb limit s_max = {s_max:.5f} eV/nm^2")
print(f"ratio to shorter marginal wavelength at s_max/2 = {charged_ratio:.4f}")
print(f"charge number = {CHARGE:.0f}, relative permittivity = {EPS_R:.0f}")
print(f"site density = {SITES:.0f} 1/nm^3")
print(f"uncompensated Coulomb strength s = {s_full:.1f} eV/nm^2")
print(f"s / s_max = {s_full/s_max:.0f}")
print("success")
```

Output:

```
temperature T = 600 K, thermal energy = 0.05170 eV
interaction Omega = 0.20 eV, mean fraction c0 = 0.20
gradient coefficient K = 0.050 eV nm^2
diffusivity D = 1.0e+04 nm^2/s
mobility M(c0) = 3.0945e+04 nm^2/(eV s)
curvature f''(c0) = -0.07685 eV
M(c0) f''(c0) = -2378.2 nm^2/s
spinodal fractions at T = 0.1525 and 0.8475
spinodal temperature at c0 = 742.7 K
marginal wavenumber k_c = 1.2398 1/nm
fastest wavenumber k_m = 0.8766 1/nm
marginal wavelength, formula = 5.0681 nm
marginal wavelength, measured = 5.0681 nm
fastest wavelength, formula = 7.1673 nm
fastest wavelength, measured = 7.1673 nm
measured wavelength ratio = 1.41421
square root of 2 = 1.41421
maximum growth rate, formula = 913.81 1/s
maximum growth rate, measured = 913.81 1/s
growth time 1/sigma_m = 1.0943 ms
time for tenfold growth = 2.5198 ms
measured growth rate at 3 nm = -19339.73 1/s
measured growth rate at 6 nm = 747.22 1/s
measured growth rate at 9 nm = 791.53 1/s
measured growth rate at 20 nm = 219.64 1/s
many-wave run: duration = 6.0 growth times
many-wave run: box = 16 fastest wavelengths
many-wave run: strongest wave has 16 periods in box
many-wave run: largest rate error / sigma_m = 4.1e-06
film thickness h = 2.00 nm, lam_c/2 = 2.5340 nm
growing thickness modes at h, k = 0.05 k_c: 1
growing thickness modes at 3.294 nm, same k: 2
bulk Coulomb limit s_max = 0.02953 eV/nm^2
ratio to shorter marginal wavelength at s_max/2 = 1.3066
charge number = 2, relative permittivity = 25
site density = 50 1/nm^3
uncompensated Coulomb strength s = 144.8 eV/nm^2
s / s_max = 4902
success
```
